**Null-collision sampling of hot-electron flights**

Candidate events drawn at a constant rate `gamma` and accepted with probability `L/gamma` reproduce the exact survival law S(t) = exp(−∫L dt), where L is the physical scattering rate along the accelerated path and `gamma` is at least L. The program asserts this in two ways: by summing the null-event series numerically, and by comparing 200,000 sampled flights at each of two values of `gamma` with direct quadrature. It also asserts that the mean flight time, mechanism probabilities and candidate count agree with their integrals, and that an undersized `gamma` follows the capped rate min(L, `gamma`) instead. The intervalley emission rate is compared with a momentum-space golden-rule integral, and the acoustic rate with an angular integral that does not assume equipartition. For the steady state at 0.1 MV/cm, runs with two values of `gamma` and a run without null events agree within sampling error, and the momentum and energy balances hold. The output shows a drift velocity of about 0.95 × 10⁷ cm/s, a mean energy of about 0.35 eV and a field power of about 0.95 eV/ps per electron. The last lines estimate neglected effects, such as mass anisotropy and collision broadening, and show how the results change with band shape and lattice temperature.

## Program and output

```python
"""Null-collision Monte Carlo for hot electrons in a silicon-like band.

Result under test: candidates drawn at a constant rate gamma, accepted with
probability L/gamma and otherwise ignored, end a free flight with the exact
survival law S(t) = exp(-integral of L), where L is the physical scattering
rate along the accelerated path, as long as gamma >= L on that path.

Internal units: eV, fs, nm. Momentum is in eV fs/nm, mass in eV fs^2/nm^2.
px = momentum along the force, pt2 = squared transverse momentum.
Material parameters are rough typical values for electrons in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad

HBAR = const.hbar / const.e * 1e15
KB = const.k / const.e
KG = 1e12 / const.e                      # kg -> eV fs^2/nm^2
M_LONG, M_TRANS = 0.92, 0.19             # valley masses / free mass
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
M_COND = 3 / (1 / M_LONG + 2 / M_TRANS)
MASS = M_DOS * const.m_e * KG
RHO = 2330 * KG * 1e-27                  # mass density
V_SOUND = 9.0e-3                         # nm/fs
D_AC = 9.0                               # acoustic potential, eV
D_IV = 55.0                              # intervalley coupling, eV/nm
N_FINAL = 5                              # final valleys
W = 0.060                                # effective phonon energy, eV
FORCE = 0.01                             # eV/nm, that is 0.1 MV/cm
CEILING = 2.0                            # energy that fixes gamma, eV
GAP = 1.12                               # eV


class Model:
    def __init__(self, alpha=0.5, temperature=300.0):
        self.alpha = alpha
        self.kt = KB * temperature
        self.n = 1 / np.expm1(W / self.kt)
        self.c_dos = (2 * MASS) ** 1.5 / (4 * np.pi**2 * HBAR**3)
        self.c_ac = (2 * np.pi * D_AC**2 * self.kt
                     / (HBAR * RHO * V_SOUND**2))
        self.c_iv = np.pi * D_IV**2 * N_FINAL * HBAR / (RHO * W)

    def energy(self, p2):
        g = p2 / (2 * MASS)
        return 2 * g / (1 + np.sqrt(1 + 4 * self.alpha * g))

    def p_squared(self, e):
        return 2 * MASS * e * (1 + self.alpha * e)

    def dos(self, e):
        e = np.maximum(e, 0.0)
        return (self.c_dos * np.sqrt(e * (1 + self.alpha * e))
                * (1 + 2 * self.alpha * e))

    def rates(self, e):
        """acoustic, phonon absorption, phonon emission (1/fs)"""
        return (self.c_ac * self.dos(e),
                self.c_iv * self.n * self.dos(e + W),
                self.c_iv * (self.n + 1) * self.dos(e - W))

    def velocity(self, px, e):
        return px / (MASS * (1 + 2 * self.alpha * e))

    def gamma(self):
        scan = sum(self.rates(np.linspace(0, CEILING, 2001)))
        return float(scan.max())


def sample_flights(model, px0, pt2, gamma, count, rng):
    """first accepted event: time, mechanism, number of candidates"""
    t = np.zeros(count)
    kind = np.zeros(count, dtype=int)
    tries = np.zeros(count, dtype=int)
    alive = np.arange(count)
    while alive.size:
        t[alive] += rng.exponential(1 / gamma, alive.size)
        tries[alive] += 1
        e = model.energy((px0 + FORCE * t[alive]) ** 2 + pt2)
        ac, ab, em = model.rates(e)
        u = gamma * rng.random(alive.size)
        k = ((u >= ac).astype(int) + (u >= ac + ab)
             + (u >= ac + ab + em))
        kind[alive] = k
        alive = alive[k == 3]
    return t, kind, tries


def ks_distance(samples, grid, cdf):
    s = np.sort(samples)
    f = np.interp(s, grid, cdf)
    i = np.arange(1, s.size + 1)
    return max(np.max(i / s.size - f), np.max(f - (i - 1) / s.size))


def scatter(model, e, ac, ab, em, u, rng):
    """real-event flag and the state after a real event"""
    real = u < ac + ab + em
    absorb = (u >= ac) & (u < ac + ab)
    emit = (u >= ac + ab) & real
    e_new = np.maximum(e + W * absorb - W * emit, 0.0)
    p2 = model.p_squared(e_new)
    c = 2 * rng.random(e.size) - 1
    return real, np.sqrt(p2) * c, p2 * (1 - c * c), e_new


def thermal_start(model, n, rng):
    p = rng.normal(0, np.sqrt(MASS * model.kt), (3, n))
    return p[0].copy(), p[1] ** 2 + p[2] ** 2


def run_null(model, force, gamma, n, rng, warm_fs=4000, keep_fs=6000):
    """per-electron averages taken just before every candidate"""
    px, pt2 = thermal_start(model, n, rng)
    e = model.energy(px**2 + pt2)
    names = ["v", "e", "loss", "drag", "rate", "ac_loss",
             "hot", "ionize", "work", "time"]
    acc = {name: np.zeros(n) for name in names}
    warm, keep = int(warm_fs * gamma), int(keep_fs * gamma)
    e_max = 0.0
    for step in range(warm + keep):
        e_start = e
        dt = rng.exponential(1 / gamma, n)
        px = px + force * dt
        p2 = px**2 + pt2
        e = model.energy(p2)
        ac, ab, em = model.rates(e)
        total = ac + ab + em
        if step >= warm:
            acc["v"] += model.velocity(px, e)
            acc["e"] += e
            acc["loss"] += W * (em - ab)
            acc["drag"] += px * total
            acc["rate"] += total
            acc["ac_loss"] += ac * V_SOUND**2 * p2 / model.kt
            acc["hot"] += e > 0.5
            acc["ionize"] += e > GAP
            acc["work"] += e - e_start
            acc["time"] += dt
        e_max = max(e_max, e.max())
        u = gamma * rng.random(n)
        real, px_n, pt2_n, e_n = scatter(model, e, ac, ab, em, u, rng)
        px = np.where(real, px_n, px)
        pt2 = np.where(real, pt2_n, pt2)
        e = np.where(real, e_n, e)
        e_max = max(e_max, e.max())
    assert e_max < CEILING
    out = {name: a / keep for name, a in acc.items()}
    out["e_max"] = e_max
    return out


def run_integrated(model, force, dt, n, rng, warm=4000, keep=6000):
    """no null events: a flight ends when the integral of L reaches -ln r"""
    px, pt2 = thermal_start(model, n, rng)
    target = rng.exponential(1.0, n)
    sh, sv, se = np.zeros(n), np.zeros(n), np.zeros(n)
    for step in range(warm + keep):
        e_mid = model.energy((px + force * dt / 2) ** 2 + pt2)
        lam = sum(model.rates(e_mid))
        h = np.minimum(dt, target / lam)
        hit = np.nonzero(h < dt)[0]
        target = target - lam * h
        if step >= warm:
            pm = px + force * h / 2
            em_ = model.energy(pm**2 + pt2)
            sh += h
            sv += h * model.velocity(pm, em_)
            se += h * em_
        px = px + force * h
        if hit.size:
            e = model.energy(px[hit] ** 2 + pt2[hit])
            ac, ab, em = model.rates(e)
            u = (ac + ab + em) * rng.random(hit.size)
            _, a, b, _ = scatter(model, e, ac, ab, em, u, rng)
            px[hit], pt2[hit] = a, b
            target[hit] = rng.exponential(1.0, hit.size)
    result = []
    for s in (sv, se):
        r = s.sum() / sh.sum()
        result.append((r, np.std(s - r * sh) / np.sqrt(n) / sh.mean()))
    return result


def mean_se(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(x.size)


def agree(a, b, sigmas=4.5):
    return abs(a[0] - b[0]) < sigmas * np.hypot(a[1], b[1])


rng = np.random.default_rng(20241)
si = Model()
gamma = si.gamma()

# --- intervalley emission rate from a momentum-space golden-rule integral
e_test, width = 0.30, 0.005
k = np.linspace(0, np.sqrt(si.p_squared(1.0)) / HBAR, 40001)
delta = (np.exp(-0.5 * ((e_test - W - si.energy((HBAR * k) ** 2))
                        / width) ** 2) / (width * np.sqrt(2 * np.pi)))
element2 = HBAR * D_IV**2 / (2 * RHO * (W / HBAR)) * (si.n + 1)
golden = (2 * np.pi / HBAR * N_FINAL * element2
          * trapezoid(k**2 * delta / (2 * np.pi**2), k))
assert abs(golden / si.rates(e_test)[2] - 1) < 2e-3

# --- one flight: exact law by quadrature along the path
E0, COS0 = 0.15, -0.9
p0 = np.sqrt(si.p_squared(E0))
px0, pt2_0 = COS0 * p0, p0**2 * (1 - COS0**2)
t = np.linspace(0, 1500, 60001)
e_path = si.energy((px0 + FORCE * t) ** 2 + pt2_0)
parts = si.rates(e_path)
lam = sum(parts)
integral = cumulative_trapezoid(lam, t, initial=0)
surv = np.exp(-integral)
mean_t = trapezoid(surv, t)
prob = np.array([trapezoid(r * surv, t) for r in parts])
assert abs(prob.sum() - 1) < 1e-5
i_exit = int(np.argmax(lam > gamma))
assert i_exit > 0

# --- sum over the number of null events, by repeated convolution
m = 4001
tc, lc, h = t[:m], lam[:m], t[1]
kernel = np.exp(-gamma * tc)
term, series = kernel.copy(), kernel.copy()
for n_null in range(1, 81):
    g = (gamma - lc) * term
    conv = np.convolve(kernel, g)[:m]
    term = h * (conv - 0.5 * (kernel[0] * g + kernel * g[0]))
    series += term
    if n_null == 10:
        big_m = gamma * tc - integral[:m]
        closed = kernel * big_m**10 / 3628800.0
        err_term = np.max(np.abs(term - closed))
err_series = np.max(np.abs(series - surv[:m]))
assert err_series < 3e-4 and err_term < 1e-4

# --- sampled flights at two values of gamma
N = 200000
ks_limit = 2.2 / np.sqrt(N)
flights = []
for factor in (1, 2):
    ft, kind, tries = sample_flights(si, px0, pt2_0, factor * gamma, N, rng)
    d = ks_distance(ft, t, 1 - surv)
    assert d < ks_limit
    assert abs(ft.mean() - mean_t) < 4.5 * ft.std() / np.sqrt(N)
    frac = np.bincount(kind, minlength=3)[:3] / N
    assert np.all(np.abs(frac - prob) < 4.5 * np.sqrt(prob * (1 - prob) / N))
    expected = factor * gamma * mean_t
    assert abs(tries.mean() - expected) < 4.5 * tries.std() / np.sqrt(N)
    flights.append((ft, frac, tries.mean(), d))

# --- two ways to get it wrong
g_low = 0.5 * lam[0]
ft_low, _, _ = sample_flights(si, px0, pt2_0, g_low, N, rng)
capped = np.exp(-cumulative_trapezoid(np.minimum(lam, g_low), t, initial=0))
ks_capped = ks_distance(ft_low, t, 1 - capped)
ks_low = ks_distance(ft_low, t, 1 - surv)
ks_frozen = np.max(np.abs(np.exp(-lam[0] * t) - surv))
assert ks_capped < ks_limit
assert ks_low > 5 * ks_limit and ks_frozen > 5 * ks_limit

# --- steady state: null collisions at two gammas, and without null events
base = run_null(si, FORCE, gamma, 8000, rng)
twice = run_null(si, FORCE, 2 * gamma, 5000, rng)
v_int, e_int = run_integrated(si, FORCE, 1.0, 4000, rng)
v1, e1 = mean_se(base["v"]), mean_se(base["e"])
v2, e2 = mean_se(twice["v"]), mean_se(twice["e"])
assert agree(v1, v2) and agree(e1, e2)
assert agree(v1, v_int) and agree(e1, e_int)
zero = (0.0, 0.0)
assert agree(mean_se(FORCE * base["v"] - base["loss"]), zero)
assert agree(mean_se(base["drag"] - FORCE), zero)
assert agree(mean_se(gamma * base["work"] - FORCE * base["v"]), zero)
v_flight = base["work"].sum() / (FORCE * base["time"].sum())
power = FORCE * v1[0]
loss = base["loss"].mean()
drag = base["drag"].mean()
rate = base["rate"].mean()

# --- neglected effects, and changes of band shape and lattice temperature
stretch = np.sqrt(M_DOS / M_COND)
aniso = run_null(si, FORCE * stretch, gamma, 4000, rng)
v_aniso = stretch * aniso["v"].mean()
bent = Model(alpha=0.7)
r_bent = run_null(bent, FORCE, bent.gamma(), 4000, rng)
warm_si = Model(temperature=400.0)
r_warm = run_null(warm_si, FORCE, warm_si.gamma(), 4000, rng)

k_mean = np.sqrt(si.p_squared(e1[0])) / HBAR


def acoustic_integrand(c):
    q = k_mean * np.sqrt(2 * (1 - c))
    if q == 0:
        return 0.0
    n_q = 1 / np.expm1(HBAR * V_SOUND * q / si.kt)
    return 0.5 * HBAR * D_AC**2 * q / (2 * RHO * V_SOUND) * (2 * n_q + 1)


full_ac = (2 * np.pi / HBAR * si.dos(e1[0])
           * quad(acoustic_integrand, -1, 1)[0])
equip = full_ac / si.rates(e1[0])[0]
assert 1.0 < equip < 1.1

density = 1e17                           # electrons per cm^3
heat_capacity = 1.6                      # J/(cm^3 K), rough
ion_rate = 1e11                          # 1/s above the gap, rough
n_c = 12 * (MASS * si.kt / (2 * np.pi * HBAR**2)) ** 1.5 * 1e21
ion_time = base["ionize"].mean()
ion_coeff = ion_time * ion_rate / (v1[0] * 1e8)
heating = power * 1e15 * const.e * density / heat_capacity * 1e-9

print(f"density-of-states mass          {M_DOS:.3f} m0")
print(f"conductivity mass               {M_COND:.3f} m0")
print(f"nonparabolicity                 {si.alpha:.2f} 1/eV")
print(f"acoustic potential              {D_AC:.1f} eV")
print(f"intervalley coupling            {D_IV:.0f} eV/nm, {N_FINAL} valleys")
print(f"phonon energy                   {W:.3f} eV")
print(f"phonon occupation at 300 K      {si.n:.4f}")
print(f"field                           {FORCE * 10:.2f} MV/cm")
print(f"energy ceiling                  {CEILING:.1f} eV")
print(f"gamma                           {gamma * 1e3:.1f} 1/ps")
print(f"flight start energy, cosine     {E0:.2f} eV, {COS0:.1f}")
print(f"lowest energy on path           {e_path.min():.4f} eV")
print(f"rate at start                   {lam[0] * 1e3:.2f} 1/ps")
print(f"lowest rate on path             {lam.min() * 1e3:.2f} 1/ps")
print(f"time t* where rate > gamma      {t[i_exit]:.0f} fs")
print(f"survival at t*                  {surv[i_exit]:.1e}")
for time in (20, 50, 100, 200):
    s_mc = np.mean(flights[0][0] > time)
    print(f"S({time:3d} fs) exact, sampled      "
          f"{np.interp(time, t, surv):.4f}, {s_mc:.4f}")
print(f"null-series error, to 100 fs    {err_series:.1e}")
print(f"mean flight exact               {mean_t:.2f} fs")
print(f"mean flight, gamma and 2 gamma  {flights[0][0].mean():.2f}, "
      f"{flights[1][0].mean():.2f} fs")
for i, name in enumerate(("acoustic  ", "absorption", "emission  ")):
    print(f"P({name}) exact, sampled    "
          f"{prob[i]:.4f}, {flights[0][1][i]:.4f}")
print(f"candidates/flight exact, MC     {gamma * mean_t:.2f}, "
      f"{flights[0][2]:.2f}")
print(f"number of sampled flights       {N}")
print(f"max CDF gap, gamma and 2 gamma  {flights[0][3]:.4f}, "
      f"{flights[1][3]:.4f}")
print(f"allowed CDF gap                 {ks_limit:.4f}")
print(f"small gamma                     {g_low * 1e3:.2f} 1/ps")
print(f"its CDF gap to exact, capped    {ks_low:.4f}, {ks_capped:.4f}")
print(f"frozen-rate CDF gap             {ks_frozen:.4f}")
for label, v, e in (("gamma   ", v1, e1), ("2 gamma ", v2, e2),
                    ("no nulls", v_int, e_int)):
    print(f"{label} drift velocity         {v[0] * 10:.4f} +- "
          f"{v[1] * 10:.4f} 1e7 cm/s")
    print(f"{label} mean energy            {e[0]:.4f} +- {e[1]:.4f} eV")
print(f"drift velocity from field work  {v_flight * 10:.4f} 1e7 cm/s")
print(f"field power, phonon loss        {power * 1e3:.4f}, "
      f"{loss * 1e3:.4f} eV/ps")
print(f"force, momentum loss rate       {FORCE:.5f}, {drag:.5f} eV/nm")
print(f"mean real rate                  {rate * 1e3:.2f} 1/ps")
print(f"null share of candidates        {1 - rate / gamma:.3f}")
print(f"highest energy met              {base['e_max']:.2f} eV")
print(f"<111> ellipsoids: velocity      {v_aniso * 10:.3f} 1e7 cm/s")
print(f"alpha 0.7/eV: velocity, energy  {r_bent['v'].mean() * 10:.3f} "
      f"1e7 cm/s, {r_bent['e'].mean():.3f} eV")
print(f"400 K: velocity, energy         {r_warm['v'].mean() * 10:.3f} "
      f"1e7 cm/s, {r_warm['e'].mean():.3f} eV")
print(f"time share above 0.5 eV         {base['hot'].mean():.3f}")
print(f"acoustic/optical energy loss    {base['ac_loss'].mean() / loss:.3f}")
print(f"acoustic rate / equipartition   {equip:.3f}")
print(f"collision broadening hbar*rate  {HBAR * rate:.4f} eV")
print(f"time share above {GAP} eV        {ion_time:.1e}")
print(f"ionization at {ion_rate:.0e}/s       {ion_coeff:.1e} 1/cm")
print(f"n/Nc at {density:.0e} cm^-3, 300 K  {density / n_c:.4f}")
print(f"lattice heating, same density   {heating:.1f} K/ns")
print("checks complete")
```

It prints:

```
density-of-states mass          0.321 m0
conductivity mass               0.258 m0
nonparabolicity                 0.50 1/eV
acoustic potential              9.0 eV
intervalley coupling            55 eV/nm, 5 valleys
phonon energy                   0.060 eV
phonon occupation at 300 K      0.1089
field                           0.10 MV/cm
energy ceiling                  2.0 eV
gamma                           220.2 1/ps
flight start energy, cosine     0.15 eV, -0.9
lowest energy on path           0.0302 eV
rate at start                   14.52 1/ps
lowest rate on path             2.71 1/ps
time t* where rate > gamma      450 fs
survival at t*                  5.2e-14
S( 20 fs) exact, sampled      0.7881, 0.7886
S( 50 fs) exact, sampled      0.6723, 0.6739
S(100 fs) exact, sampled      0.5802, 0.5830
S(200 fs) exact, sampled      0.0921, 0.0908
null-series error, to 100 fs    3.0e-05
mean flight exact               106.30 fs
mean flight, gamma and 2 gamma  106.49, 106.35 fs
P(acoustic  ) exact, sampled    0.3970, 0.3955
P(absorption) exact, sampled    0.1259, 0.1254
P(emission  ) exact, sampled    0.4770, 0.4791
candidates/flight exact, MC     23.40, 23.45
number of sampled flights       200000
max CDF gap, gamma and 2 gamma  0.0029, 0.0013
allowed CDF gap                 0.0049
small gamma                     7.26 1/ps
its CDF gap to exact, capped    0.2324, 0.0012
frozen-rate CDF gap             0.3507
gamma    drift velocity         0.9482 +- 0.0015 1e7 cm/s
gamma    mean energy            0.3474 +- 0.0005 eV
2 gamma  drift velocity         0.9469 +- 0.0019 1e7 cm/s
2 gamma  mean energy            0.3474 +- 0.0007 eV
no nulls drift velocity         0.9480 +- 0.0021 1e7 cm/s
no nulls mean energy            0.3467 +- 0.0008 eV
drift velocity from field work  0.9478 1e7 cm/s
field power, phonon loss        0.9482, 0.9494 eV/ps
force, momentum loss rate       0.01000, 0.01004 eV/nm
mean real rate                  29.91 1/ps
null share of candidates        0.864
highest energy met              1.67 eV
<111> ellipsoids: velocity      1.046 1e7 cm/s
alpha 0.7/eV: velocity, energy  0.900 1e7 cm/s, 0.297 eV
400 K: velocity, energy         0.841 1e7 cm/s, 0.324 eV
time share above 0.5 eV         0.224
acoustic/optical energy loss    0.065
acoustic rate / equipartition   1.030
collision broadening hbar*rate  0.0197 eV
time share above 1.12 eV        8.4e-04
ionization at 1e+11/s       8.9e+00 1/cm
n/Nc at 1e+17 cm^-3, 300 K  0.0036
lattice heating, same density   9.5 K/ns
checks complete
```
